# Chain parity and a p-n step in zigzag graphene ribbons: a program that tests the result

```python
# Result under test: in a zigzag graphene ribbon of N chains, a p-n step U(x)
# blocks the lowest mode exactly for even N, and transmits it fully for odd N
# if U is smooth on the lattice scale, although the Dirac equation is the same.
# Symbols: t hopping (eV), a period (nm), g = 2 cos(ka/2), mu doping (eV),
# ell step length (nm), T transmission per spin, skew = shift of the step
# between the two edges (nm). Atoms A_1..A_N, B_1..B_N; the exchange
# A_m <-> B_(N+1-m) is a reversal of this list. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

t, a, mu, ell = 3.0, 0.25, 0.15, 5.0
N_even, N_odd = 40, 41
hbar_v = np.sqrt(3) / 2 * t * a
a_cc = a / np.sqrt(3)


def bloch(N, ka, t2=0.0):
    """Bloch matrix; t2 is an optional second-neighbour hopping."""
    g = 2 * np.cos(ka / 2)
    ab = -t * (g * np.eye(N) + np.eye(N, k=-1))
    same = t2 * (2 * np.cos(ka) * np.eye(N)
                 + g * (np.eye(N, k=1) + np.eye(N, k=-1)))
    return np.block([[same, ab], [ab.T, same]])


def column(N, n):
    """Bonds inside column n: chains (m, m+1) with m = n mod 2."""
    h = np.zeros((N, N))
    for m in range(1, N):
        if (m - n) % 2 == 0:
            h[m - 1, m] = h[m, m - 1] = -t
    return h


def lead_modes(N, kinetic, n):
    """Modes on columns n, n+1 of a uniform ribbon, and their direction."""
    one, zero = np.eye(N), np.zeros((N, N))

    def advance(j):
        return np.block([[zero, one],
                         [-one, (column(N, j) - kinetic * one) / t]])
    lam, vec = np.linalg.eig(advance(n + 2) @ advance(n + 1))
    first, second = vec[:N], vec[N:]
    current = np.imag(np.sum(first.conj() * second, axis=0))
    propagating = np.abs(np.abs(lam) - 1) < 1e-6
    right = np.where(propagating, current > 0, np.abs(lam) < 1)
    assert right.sum() == N
    return lam, first, second, right, propagating


def transmission(N, U, U_left, U_right, E=0.0):
    """Green-function transmission through columns with potential U[j, m]."""
    last = len(U) - 1
    _, f, s, right, _ = lead_modes(N, E - U_left, -1)
    sig_L = -t * f[:, ~right] @ np.linalg.inv(s[:, ~right])
    _, f, s, right, _ = lead_modes(N, E - U_right, last)
    sig_R = -t * s[:, right] @ np.linalg.inv(f[:, right])
    hs = [column(N, 0), column(N, 1)]
    self_energy, through = sig_L, None
    for j in range(last + 1):
        inverse = E * np.eye(N) - hs[j % 2] - np.diag(U[j]) - self_energy
        if j == last:
            inverse = inverse - sig_R
        green = np.linalg.inv(inverse)
        through = green if through is None else -t * green @ through
        self_energy = t**2 * green
    gam_L = 1j * (sig_L - sig_L.conj().T)
    gam_R = 1j * (sig_R - sig_R.conj().T)
    return np.trace(gam_R @ through @ gam_L @ through.conj().T).real


def step(N, length, skew=0.0):
    """Potential step on all atoms; its centre lies off the columns."""
    half = int(12 * length / a) + 4
    j = np.arange(2 * half + 1)[:, None]
    m = np.arange(1, N + 1)[None, :]
    y = a_cc * (1.5 * (m - 1) + 0.5 * ((j + m) % 2 == 0))
    y_fraction = y / (a_cc * (1.5 * N - 1))
    x = (j - half) * a / 2 - 0.04 - skew * (y_fraction - 0.5)
    return mu * (np.sign(x) if length == 0 else np.tanh(x / length))


def junction(N, length=ell, skew=0.0, E=0.0):
    return transmission(N, step(N, length, skew), -mu, mu, E)


print(f"hopping t = {t:.2f} eV, period a = {a:.3f} nm")
print(f"hbar*v = {hbar_v:.4f} eV nm")
print(f"doping mu = {mu:.3f} eV, step length ell = {ell:.2f} nm")
slope = mu / ell
print(f"largest field of the step = {slope * 10:.3f} MV/cm")

# Lattice spectrum against the continuum Dirac quantization
for Q in (-1.0, 0.0, 0.5):
    z = brentq(lambda u: u * np.cos(u) - Q * np.sin(u), 1e-6, np.pi - 1e-6)
    dirac = z / np.sin(z)
    scaled = []
    for N in (N_even, N_odd):
        W = np.sqrt(3) / 2 * a * (N + 0.5)
        ka = 2 * np.pi / 3 + Q * a / W
        scaled.append(np.linalg.eigvalsh(bloch(N, ka))[N] * W / hbar_v)
    assert np.allclose(scaled, dirac, rtol=0.04)  # lattice terms of order a/W
    print(f"qW={Q:+.1f}: E W/(hbar v) Dirac {dirac:.4f}, "
          f"N=40 {scaled[0]:.4f}, N=41 {scaled[1]:.4f}")

# Exchange parity of the two bands next to zero energy
for N in (6, 7, N_even, N_odd):
    for ka in (1.9, 2.3, 2 * np.pi - 2.3, 2 * np.pi - 1.9):
        vec = np.linalg.eigh(bloch(N, ka))[1]
        parity_c = vec[:, N] @ vec[::-1, N]
        parity_v = vec[:, N - 1] @ vec[::-1, N - 1]
        expected = (-1)**N if ka < np.pi else 1
        assert abs(parity_c - expected) < 1e-6
        assert abs(parity_v + expected) < 1e-6
        if N >= N_even and abs(ka - np.pi) > 1:
            print(f"N={N}, ka={ka:.3f} rad: parity conduction "
                  f"{parity_c:+.0f}, valence {parity_v:+.0f}")

# Edge-state coupling against the exact even-parity level next to zero
for N in (8, 9):
    for ka in (2.6, 2 * np.pi - 2.6):
        g = 2 * np.cos(ka / 2)
        tau = t * (-g)**N * (1 - g**2) / (1 - g**(2 * N))
        val, vec = np.linalg.eigh(bloch(N, ka))
        pick = [i for i in (N - 1, N) if vec[:, i] @ vec[::-1, i] > 0]
        assert len(pick) == 1 and abs(val[pick[0]] / tau - 1) < 0.01
        print(f"N={N}, ka={ka:.3f} rad: even level {1e3*val[pick[0]]:+.3f}"
              f" meV, edge formula {1e3*tau:+.3f} meV")

# Odd N: the half-period Hamiltonian reproduces the full Bloch spectrum
flip = np.eye(N_odd)[::-1]
for ka in (0.7, 2.0, 2.8):
    halves = [np.linalg.eigvalsh(column(N_odd, 0)
                                 - 2 * t * np.cos(kappa / 2) * flip)
              for kappa in (ka, ka + 2 * np.pi)]
    assert np.allclose(np.sort(np.concatenate(halves)),
                       np.linalg.eigvalsh(bloch(N_odd, ka)), atol=1e-9)

# Single-mode window and the valley of each travelling mode
grid = np.linspace(1.5, np.pi, 401)
for N in (N_even, N_odd):
    bands = np.linalg.eigvalsh(np.array([bloch(N, k) for k in grid]))
    threshold = bands[:, N + 1].min()
    assert threshold > mu
    found = []
    for kinetic in (mu, -mu):
        lam, _, _, right, prop = lead_modes(N, kinetic, 0)
        assert prop.sum() == 2
        found.append([np.angle(lam[prop & d][0]) % (2 * np.pi)
                      for d in (right, ~right)])
    (k_in, k_refl), (k_trans, _) = found
    assert k_in > np.pi and k_refl < np.pi and k_trans < np.pi
    print(f"N={N}: second mode opens at {threshold:.4f} eV; ka (rad): "
          f"in {k_in:.3f}, reflected {k_refl:.3f}, transmitted {k_trans:.3f}")

# Transmission: uniform ribbon as a check of the solver, then the junctions
for N in (N_even, N_odd):
    assert abs(transmission(N, np.full((30, N), -mu), -mu, -mu) - 1) < 1e-6
T_even, T_odd = junction(N_even), junction(N_odd)
assert abs(T_even) < 1e-10 and abs(T_odd - 1) < 1e-4
quantum = 2 * const.e**2 / const.h * 1e6
print(f"smooth step, N=40: T = {T_even:.2e}, G = {quantum*T_even:.2e} uS")
print(f"smooth step, N=41: T = {T_odd:.6f}, G = {quantum*T_odd:.3f} uS")
print(f"smooth step, N=41: |1-T| = {abs(1 - T_odd):.2e}")
sharp_even, sharp_odd = junction(N_even, 0), junction(N_odd, 0)
assert abs(sharp_even) < 1e-10
assert 1 - sharp_odd > 10 * abs(1 - T_odd)
print(f"abrupt step: T(N=40) = {sharp_even:.2e}, T(N=41) = {sharp_odd:.4f}")
print(f"step length 0.25 nm: T(N=41) = {junction(N_odd, 0.25):.6f}")
rough = np.random.default_rng(3).uniform(-0.5, 0.5, 60)
T_rough = [transmission(N, np.repeat(rough[:, None], N, axis=1), -mu, mu)
           for N in (N_even, N_odd)]
assert abs(T_rough[0]) < 1e-10
print(f"random U(x), +-0.5 eV: T(N=40) = {T_rough[0]:.2e}, "
      f"T(N=41) = {T_rough[1]:.4f}")

# Skewed step; the tolerance covers the finite width of the ribbon
for ratio in (0.5, 0.75, 1.5):
    for N in (N_even, N_odd):
        T_skew = junction(N, skew=ratio * a)
        estimate = 0.5 * (1 - np.cos(N * np.pi + 2 * np.pi * ratio / 3))
        assert abs(T_skew - estimate) < 0.15
        print(f"skew {ratio*a:.4f} nm, N={N}: T = {T_skew:.4f}, "
              f"estimate {estimate:.4f}")

# Thermal leakage of the blocked ribbon
kT = const.k * 300 / const.e
T_inside, T_outside = junction(N_even, E=0.10), junction(N_even, E=0.17)
assert abs(T_inside) < 1e-10 and T_outside > 0.9
leak = 2 / (np.exp(mu / kT) + 1)
blocked = quad(lambda E: 1 / (4 * kT * np.cosh(E / (2 * kT))**2), -mu, mu)[0]
assert abs(leak - (1 - blocked)) < 1e-8
print(f"N=40: T at E=0.10 eV {T_inside:.2e}, at E=0.17 eV {T_outside:.5f}")
print(f"N=40 at 300 K: kT = {kT:.5f} eV, leakage G = {quantum*leak:.4f} uS")

# Neglected second-neighbour hopping: right-moving modes on each side
for t2 in (0.1, 0.3):
    bands = np.linalg.eigvalsh(np.array([bloch(N_even, k, t2) for k in grid]))
    counts = []
    for level in (mu, -mu):
        above = bands > -3 * t2 + level
        counts.append(int(np.sum(above[1:] != above[:-1])))
    assert (counts == [1, 1]) if t2 < mu else (max(counts) > 1)
    print(f"second-neighbour hopping {t2:.1f} eV: modes on n side "
          f"{counts[0]}, on p side {counts[1]}")

# Neglected edge magnetism: mean field of a neutral ribbon, repulsion = t
repulsion = t
k_mesh = (np.arange(24) + 0.5) * np.pi / 24
free = np.array([bloch(N_even, k) for k in k_mesh])
up = np.full(2 * N_even, 0.5)
up[0], up[-1] = 0.7, 0.3
for _ in range(60):
    field = np.diag(repulsion * (up[::-1] - 0.5))
    occupied = np.linalg.eigh(free + field)[1][:, :, :N_even]
    new = np.mean(np.sum(occupied**2, axis=2), axis=0)
    change = np.max(np.abs(new - up))
    up = 0.3 * up + 0.7 * new
assert change < 1e-4
splitting = repulsion * abs(up[0] - up[-1])
print(f"mean-field repulsion {repulsion:.1f} eV: edge splitting "
      f"{splitting:.3f} eV")
print(f"edge splitting / central slope = {splitting / slope:.2f} nm")

print("no test failed")
```

Running it gives:

```
hopping t = 3.00 eV, period a = 0.250 nm
hbar*v = 0.6495 eV nm
doping mu = 0.150 eV, step length ell = 5.00 nm
largest field of the step = 0.300 MV/cm
qW=-1.0: E W/(hbar v) Dirac 2.2618, N=40 2.2771, N=41 2.2767
qW=+0.0: E W/(hbar v) Dirac 1.5708, N=40 1.5707, N=41 1.5707
qW=+0.5: E W/(hbar v) Dirac 1.2683, N=40 1.2581, N=41 1.2583
N=40, ka=1.900 rad: parity conduction +1, valence -1
N=40, ka=4.383 rad: parity conduction +1, valence -1
N=41, ka=1.900 rad: parity conduction -1, valence +1
N=41, ka=4.383 rad: parity conduction +1, valence -1
N=8, ka=2.600 rad: even level +14.375 meV, edge formula +14.372 meV
N=8, ka=3.683 rad: even level +14.375 meV, edge formula +14.372 meV
N=9, ka=2.600 rad: even level -7.689 meV, edge formula -7.689 meV
N=9, ka=3.683 rad: even level +7.689 meV, edge formula +7.689 meV
N=40: second mode opens at 0.3362 eV; ka (rad): in 4.208, reflected 2.076, transmitted 2.076
N=41: second mode opens at 0.3282 eV; ka (rad): in 4.209, reflected 2.074, transmitted 2.074
smooth step, N=40: T = 1.10e-26, G = 8.54e-25 uS
smooth step, N=41: T = 1.000000, G = 77.481 uS
smooth step, N=41: |1-T| = 2.43e-14
abrupt step: T(N=40) = 2.90e-15, T(N=41) = 0.7963
step length 0.25 nm: T(N=41) = 0.999998
random U(x), +-0.5 eV: T(N=40) = 5.15e-17, T(N=41) = 0.0495
skew 0.1250 nm, N=40: T = 0.2094, estimate 0.2500
skew 0.1250 nm, N=41: T = 0.7892, estimate 0.7500
skew 0.1875 nm, N=40: T = 0.4277, estimate 0.5000
skew 0.1875 nm, N=41: T = 0.5697, estimate 0.5000
skew 0.3750 nm, N=40: T = 0.9766, estimate 1.0000
skew 0.3750 nm, N=41: T = 0.0196, estimate 0.0000
N=40: T at E=0.10 eV -4.28e-25, at E=0.17 eV 1.00000
N=40 at 300 K: kT = 0.02585 eV, leakage G = 0.4667 uS
second-neighbour hopping 0.1 eV: modes on n side 1, on p side 1
second-neighbour hopping 0.3 eV: modes on n side 3, on p side 1
mean-field repulsion 3.0 eV: edge splitting 0.832 eV
edge splitting / central slope = 27.74 nm
no test failed
```
